**Direction of lowest elastic energy for a coherent composition wave**

A wave of amplitude $A$ along the unit vector $\mathbf n$ in a stable cubic crystal has the mean elastic energy density $Y(\mathbf n)\eta^2A^2/2$, where $\eta$ is the fractional change of lattice constant per unit composition. $Y$ is lowest along 001 if $2C_{44}>C_{11}-C_{12}$ and lowest along 111 if $2C_{44}<C_{11}-C_{12}$, where $C_{11}$, $C_{12}$ and $C_{44}$ are the elastic moduli. The program asserts the closed form of $Y$ and the ordering of directions against direct strain minimisation for 400 random stable crystals, 146 of them with $C_{44}>C_{11}-C_{12}$. It also asserts the polynomial identities of the proof symbolically, and the additivity of wave energies in a three-dimensional periodic field. Averaged free energies of small waves confirm the curvature and the spinodal temperatures of the regular-solution model. For rough InGaAs inputs the output gives $Y$ = 101, 140 and 149 GPa along 001, 110 and 111. The spinodal is at about 700 K without elastic energy, and no positive temperature remains for a coherent bulk crystal. With the greatest surface relaxation allowed for a [100] film wave uniform along [010], the spinodal is at most about 390 K.

## Numerical check

```python
"""
Result under test: in a stable cubic crystal a coherent composition wave has
mean elastic energy density Y(n) eta^2 A^2/2. Y is lowest along 001 if
2 C44 > C11 - C12 and lowest along 111 if 2 C44 < C11 - C12.
Symbols: n = unit wave direction, A = composition amplitude,
eta = d ln(lattice constant)/d composition, C11, C12, C44 = moduli,
K = (C11 + 2 C12)/3, Cp = (C11 - C12)/2, a = C11 - C12 - 2 C44.
Voigt order xx, yy, zz, yz, xz, xy with engineering shear strains.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
E0 = np.array([1.0, 1.0, 1.0, 0.0, 0.0, 0.0])
AXES = np.array([[0, 0, 1.0], [0, 1.0, 1.0], [1.0, 1.0, 1.0]])
AXES /= np.linalg.norm(AXES, axis=1)[:, None]


def stiffness(c11, c12, c44):
    c = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    c[:3, :3] += c12
    return c


def y_direct(moduli, n):
    """Minimise the strain energy over the displacement amplitude."""
    c = stiffness(*moduli)
    n = np.atleast_2d(n)
    b = np.zeros((len(n), 6, 3))
    for i in range(3):
        b[:, i, i] = n[:, i]
    b[:, 3, 1], b[:, 3, 2] = n[:, 2], n[:, 1]
    b[:, 4, 0], b[:, 4, 2] = n[:, 2], n[:, 0]
    b[:, 5, 0], b[:, 5, 1] = n[:, 1], n[:, 0]
    bt = np.swapaxes(b, 1, 2)
    force = (bt @ (c @ E0))[:, :, None]
    u = np.linalg.solve(bt @ c @ b, force)
    strain = (b @ u)[:, :, 0] - E0
    return 0.5 * np.einsum('mi,ij,mj->m', strain, c, strain)


def y_formula(moduli, n):
    """Closed form through the symmetric functions of n_i^2."""
    c11, c12, c44 = moduli
    x = np.atleast_2d(n) ** 2
    a = c11 - c12 - 2 * c44
    bulk = (c11 + 2 * c12) / 3
    s = x[:, 0] * x[:, 1] + x[:, 1] * x[:, 2] + x[:, 2] * x[:, 0]
    p = np.prod(x, axis=1)
    ratio = np.prod(c44 + a * x, axis=1) / (
        c44**2 + 2 * a * c44 * s + 3 * a**2 * p)
    return 4.5 * bulk * (1 - bulk / (c12 + c44 + ratio))


def y001(c11, c12):
    return (c11 - c12) * (c11 + 2 * c12) / c11


def y111(c11, c12, c44):
    return 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)


def y_clamped(moduli, fixed):
    """Uniform slab: listed strains held at zero, all others relaxed."""
    root = np.linalg.cholesky(stiffness(*moduli)).T
    free = [i for i in range(6) if i not in fixed]
    target = root @ E0
    sol = np.linalg.lstsq(root[:, free], target, rcond=None)[0]
    return 0.5 * np.sum((root[:, free] @ sol - target) ** 2)


# Random stable crystals: closed form and ordering of directions
n_crystals, n_strong, n_opposite = 400, 0, 0
for _ in range(n_crystals):
    bulk, cp, c44 = 10 ** rng.uniform(-1, 1, 3)
    mod = (bulk + 4 * cp / 3, bulk - 2 * cp / 3, c44)
    a = 2 * cp - 2 * c44
    n_strong += c44 > 2 * cp
    n_opposite += a > 0
    n = rng.normal(size=(200, 3))
    n /= np.linalg.norm(n, axis=1)[:, None]
    y = y_direct(mod, n)
    ends = y_direct(mod, AXES)
    tol = 1e-9 * (bulk + cp + c44)
    assert np.max(np.abs(y - y_formula(mod, n))) < tol
    assert abs(ends[0] - y001(*mod[:2])) < tol
    assert abs(ends[2] - y111(*mod)) < tol
    low, high = (ends[0], ends[2]) if a < 0 else (ends[2], ends[0])
    assert np.all(y > low - tol) and np.all(y < high + tol)
assert n_strong > 50 and n_opposite > 50
# Equal-shear crystal: no preferred direction
assert np.ptp(y_direct((100.0, 40.0, 30.0), n)) < 1e-9

# Polynomial identities behind the proof
x1, x2, cps, cs = sp.symbols('x1 x2 Cp C44')
xs = [x1, x2, 1 - x1 - x2]
asym = 2 * cps - 2 * cs
s = xs[0] * xs[1] + xs[1] * xs[2] + xs[2] * xs[0]
p = xs[0] * xs[1] * xs[2]
prod = sp.prod([cs + asym * x for x in xs])
nn = cs**2 + 2 * asym * cs * s + 3 * asym**2 * p
gap001 = -asym * (2 * cps * cs * (s - 9 * p)
                  + 2 * (2 * cps + cs)**2 * p)
gap111 = asym * cs / 3 * (2 * cs * (1 - 4 * s + 9 * p)
                          + 2 * cps * (s - 9 * p))
squares = sum(xs[i] * (xs[i - 1] - xs[i - 2])**2 for i in range(3))
schur = sum(xs[i] * (xs[i] - xs[i - 1]) * (xs[i] - xs[i - 2])
            for i in range(3))
assert sp.expand(prod - (cs + asym) * nn - gap001) == 0
assert sp.expand(prod - (cs + asym / 3) * nn - gap111) == 0
assert sp.expand(s - 9 * p - squares) == 0
assert sp.expand(1 - 4 * s + 9 * p - schur) == 0

# Example: InGaAs near equal In and Ga content, rough typical values
alloy = (100.0, 49.0, 50.0)          # GPa
slopes = np.array([-36.0, -8.0, -20.0])  # GPa per unit In fraction
lattice = 0.586                      # nm
eta = 0.07
omega = 0.12                         # eV per cation
x0, amp = 0.5, 0.1
temp, room = 600.0, 300.0            # K
wavelength = 10.0                    # nm
soften_rate = 1e-4                   # fractional modulus loss per K
nonlinear = 6.0                      # modulus change per unit strain

# Full periodic field with several waves and a free uniform strain
m = 5
freq = np.fft.fftfreq(m, 1 / m)
d1 = np.fft.ifft(1j * freq[:, None] * np.fft.fft(np.eye(m), axis=0),
                 axis=0).real
one = np.eye(m)
dx = np.kron(d1, np.kron(one, one))
dy = np.kron(one, np.kron(d1, one))
dz = np.kron(one, np.kron(one, d1))
z = np.zeros_like(dx)
grad = np.block([[dx, z, z], [z, dy, z], [z, z, dz],
                 [z, dz, dy], [dz, z, dx], [dy, dx, z]])
uniform = np.kron(np.eye(6), np.ones((m**3, 1)))
grid = 2 * np.pi * np.arange(m) / m
pos = np.array(np.meshgrid(grid, grid, grid, indexing='ij')).reshape(3, -1)
waves = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1], [2, 1, 0]], float)
weights = np.array([1.0, 0.7, 0.5, 0.4])
field = weights @ np.cos(waves @ pos)
root = np.kron(np.linalg.cholesky(stiffness(*alloy)).T, np.eye(m**3))
lhs = root @ np.hstack([grad, uniform])
rhs = root @ np.kron(E0, field)
sol = np.linalg.lstsq(lhs, rhs, rcond=None)[0]
field_energy = 0.5 * np.sum((lhs @ sol - rhs)**2) / m**3
dirs = waves / np.linalg.norm(waves, axis=1)[:, None]
wave_sum = np.sum(weights**2 / 2 * y_formula(alloy, dirs))
assert abs(field_energy / wave_sum - 1) < 1e-9
assert np.max(np.abs(sol[-6:])) < 1e-9
assert field_energy > y001(*alloy[:2]) * np.mean(field**2)

# Energies per cation and surface-relaxed lower bound
c11, c12, c44 = alloy
volume = lattice**3 / 4
gpa_nm3_to_ev = 1e9 * 1e-27 / const.e
k_b = const.k / const.e
y_axes = y_formula(alloy, AXES)
cost = y_axes * eta**2 * volume * gpa_nm3_to_ev
young = (c11 - c12) * (c11 + 2 * c12) / (c11 + c12)
assert abs(y_clamped(alloy, [1]) - young / 2) < 1e-9
assert abs(y_clamped(alloy, [0, 1]) - y_axes[0]) < 1e-9
cost_plate = young / 2 * eta**2 * volume * gpa_nm3_to_ev


def spinodal(elastic):
    return 2 * x0 * (1 - x0) * (omega - elastic) / k_b


def curvature(t, elastic):
    return k_b * t / (x0 * (1 - x0)) - 2 * omega + 2 * elastic


def wave_free_energy(t, elastic, a):
    """Average free energy of a wave minus that of the uniform alloy."""
    def g(x):
        mix = x * np.log(x) + (1 - x) * np.log(1 - x)
        return k_b * t * mix + omega * x * (1 - x)
    delta = a * np.cos(2 * np.pi * np.arange(64) / 64)
    return np.mean(g(x0 + delta) - g(x0) + elastic * delta**2)


small = 0.01
direct_curv = 4 * wave_free_energy(temp, cost[0], small) / small**2
assert abs(direct_curv / curvature(temp, cost[0]) - 1) < 2e-3
for elastic in (0.0, cost_plate):
    ts = spinodal(elastic)
    assert wave_free_energy(0.99 * ts, elastic, small) < 0
    assert wave_free_energy(1.01 * ts, elastic, small) > 0

# Neglected effects
delta = amp * np.cos(2 * np.pi * np.arange(64) / 64)
local = np.array(alloy)[:, None] + slopes[:, None] * delta
local_y = y001(local[0], local[1])
best = minimize_scalar(lambda e: np.mean(local_y * (e - delta)**2),
                       bounds=(-amp, amp), method='bounded',
                       options={'xatol': 1e-10})
moduli_shift = best.fun / (y_axes[0] * amp**2 / 2) - 1
end_gaps = []
for dxi in (-0.5, 0.5):
    e11, e12, e44 = np.array(alloy) + slopes * dxi
    end_gaps.append(2 * e44 - (e11 - e12))
soft = soften_rate * (temp - room)
half_phase = np.pi * (lattice / 2) / wavelength
discrete = 1 - (np.sin(half_phase) / half_phase)**2

print(f"random stable crystals tested: {n_crystals}")
print(f"  of these with C44 > C11-C12: {n_strong}")
print(f"  of these with 2C44 < C11-C12: {n_opposite}")
print("InGaAs example, rough inputs")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"lattice constant: {lattice:.3f} nm")
print(f"misfit eta: {eta:.2f} per unit In fraction")
print(f"mixing parameter Omega: {omega:.2f} eV per cation")
print(f"mean In fraction: {x0:.1f}, amplitude A: {amp:.1f}")
print(f"volume per cation: {volume:.5f} nm3")
print(f"2C44 - (C11-C12): {2*c44-c11+c12:.0f} GPa")
print(f"anisotropy ratio 2C44/(C11-C12): {2*c44/(c11-c12):.3f}")
for name, yv, ev in zip(("001", "110", "111"), y_axes, cost):
    print(f"Y({name}): {yv:.2f} GPa")
    print(f"  Y eta^2 v: {ev:.4f} eV per cation")
    print(f"  energy of wave A: {1e3*ev*amp**2/2:.3f} meV per cation")
print(f"several-wave field, direct: {field_energy:.4f} GPa (eta=1)")
print(f"several-wave field, sum of Y: {wave_sum:.4f} GPa (eta=1)")
print(f"spinodal without elastic energy: {spinodal(0):.0f} K")
print(f"formal coherent spinodal, 001: {spinodal(cost[0]):.0f} K")
print(f"growth temperature: {temp:.0f} K")
print(f"curvature, no elastic term: {curvature(temp, 0):.4f} eV")
print(f"curvature, coherent 001: {curvature(temp, cost[0]):.4f} eV")
print("Model crystals, round numbers")
for label, mod in (("strong", (100.0, 80.0, 50.0)),
                   ("opposite", (100.0, 40.0, 20.0))):
    v = y_direct(mod, AXES)
    print(f"{label} C11,C12,C44: {mod[0]:.0f},{mod[1]:.0f},{mod[2]:.0f} GPa")
    print(f"  Y 001,110,111: {v[0]:.2f}, {v[1]:.2f}, {v[2]:.2f} GPa")
print("Neglected effects in the InGaAs example")
print(f"Young modulus along 100: {young:.2f} GPa")
print(f"free-plate bound E/2: {young/2:.2f} GPa")
print(f"  ratio to Y(001): {young/2/y_axes[0]:.3f}")
print(f"  elastic cost: {cost_plate:.4f} eV per cation")
print(f"  spinodal at this bound: {spinodal(cost_plate):.0f} K")
print(f"moduli slopes: {slopes[0]:.0f}, {slopes[1]:.0f}, "
      f"{slopes[2]:.0f} GPa per In fraction")
print(f"  change of 001 wave energy: {100*moduli_shift:.3f} %")
print(f"2C44-(C11-C12), Ga end, In end: {end_gaps[0]:.0f}, "
      f"{end_gaps[1]:.0f} GPa")
print(f"softening {soften_rate:.0e} per K from {room:.0f} K: "
      f"{100*soft:.1f} %")
print(f"  softened 001 cost: {cost[0]*(1-soft):.4f} eV per cation")
print(f"misfit strain amplitude eta A: {eta*amp:.4f}")
print(f"  local modulus change at factor {nonlinear:.0f}: "
      f"{100*nonlinear*eta*amp:.1f} %")
print(f"spring-chain stiffness loss at wavelength {wavelength:.0f} nm: "
      f"{100*discrete:.2f} %")
print("tests ok")
```

Running it gives:

```
random stable crystals tested: 400
  of these with C44 > C11-C12: 146
  of these with 2C44 < C11-C12: 196
InGaAs example, rough inputs
C11, C12, C44: 100, 49, 50 GPa
lattice constant: 0.586 nm
misfit eta: 0.07 per unit In fraction
mixing parameter Omega: 0.12 eV per cation
mean In fraction: 0.5, amplitude A: 0.1
volume per cation: 0.05031 nm3
2C44 - (C11-C12): 49 GPa
anisotropy ratio 2C44/(C11-C12): 1.961
Y(001): 100.98 GPa
  Y eta^2 v: 0.1554 eV per cation
  energy of wave A: 0.777 meV per cation
Y(110): 139.55 GPa
  Y eta^2 v: 0.2147 eV per cation
  energy of wave A: 1.074 meV per cation
Y(111): 149.25 GPa
  Y eta^2 v: 0.2296 eV per cation
  energy of wave A: 1.148 meV per cation
several-wave field, direct: 113.0513 GPa (eta=1)
several-wave field, sum of Y: 113.0513 GPa (eta=1)
spinodal without elastic energy: 696 K
formal coherent spinodal, 001: -205 K
growth temperature: 600 K
curvature, no elastic term: -0.0332 eV
curvature, coherent 001: 0.2775 eV
Model crystals, round numbers
strong C11,C12,C44: 100,80,50 GPa
  Y 001,110,111: 52.00, 148.57, 169.57 GPa
opposite C11,C12,C44: 100,40,20 GPa
  Y 001,110,111: 108.00, 90.00, 83.08 GPa
Neglected effects in the InGaAs example
Young modulus along 100: 67.77 GPa
free-plate bound E/2: 33.89 GPa
  ratio to Y(001): 0.336
  elastic cost: 0.0521 eV per cation
  spinodal at this bound: 394 K
moduli slopes: -36, -8, -20 GPa per In fraction
  change of 001 wave energy: -0.116 %
2C44-(C11-C12), Ga end, In end: 55, 43 GPa
softening 1e-04 per K from 300 K: 3.0 %
  softened 001 cost: 0.1507 eV per cation
misfit strain amplitude eta A: 0.0070
  local modulus change at factor 6: 4.2 %
spring-chain stiffness loss at wavelength 10 nm: 0.28 %
tests ok
```
